# Enumerating distinct pairs of octahedral sites in a bcc crystal: a numerical check

```python
"""Symmetry-distinct pairs of octahedral interstitial sites in a bcc crystal.

Result under test: with lengths in a/2, an unordered pair of sites is classified
by its separation d = (d1, d2, d3) relative to the tetragonal axes of the sites.
  parallel axes (xx):      label (|d1|; {|d2|,|d3|}), d1 along the common axis
  perpendicular axes (xy): label ({|d1|,|d2|}; |d3|), d3 along the third axis
Z = partners of one site in a class, m = number of nonzero components of d:
  xx: Z = 2**m,     doubled if |d2| != |d3|
  xy: Z = 2**(m+1), doubled if |d1| != |d2|
n = d.d is the squared distance in units of (a/2)**2.
The labels and Z are compared with orbits of real site pairs in a periodic cell,
with explicitly counted stabilizers, and with Burnside's orbit count.
"""
import itertools
import numpy as np
from scipy.constants import k as k_B, e as e_charge
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

CELLS = 5                 # cubic cells along each edge
M = 2 * CELLS             # edge of the periodic cell in a/2
N_MAX = 24                # largest n with a unique nearest image
UNIT = np.eye(3, dtype=int)

# ---- Crystal built from its definition ----
corners = 2 * np.array(list(itertools.product(range(CELLS), repeat=3)))
atoms = np.vstack([corners, corners + 1])
axis = -np.ones((M, M, M), dtype=int)      # -1 marks a host atom
for atom in atoms:
    for k in range(3):
        point = tuple((atom + UNIT[k]) % M)
        assert axis[point] in (-1, k)
        axis[point] = k
assert all(axis[tuple(atom)] == -1 for atom in atoms)
sites = np.argwhere(axis >= 0)
N = len(sites)
assert N == 3 * len(atoms)
site_axis = axis[tuple(sites.T)]
index = -np.ones((M, M, M), dtype=int)
index[tuple(sites.T)] = np.arange(N)

# Parity rule for the axis, and the squashed octahedron of six host atoms
parity = sites % 2
odd_one_out = np.where(parity.sum(1) == 1, parity.argmax(1), parity.argmin(1))
assert np.array_equal(odd_one_out, site_axis)
to_atoms = (atoms[None] - sites[:, None] + CELLS) % M - CELLS
near = np.sort((to_atoms ** 2).sum(2), axis=1)[:, :7]
assert (near[:, :6] == [1, 1, 2, 2, 2, 2]).all() and (near[:, 6] > 2).all()

# ---- All unordered site pairs up to the cutoff ----
offsets = np.array(list(itertools.product(range(-4, 5), repeat=3)))
off_n = (offsets ** 2).sum(1)
keep = (off_n > 0) & (off_n <= N_MAX)
offsets, off_n = offsets[keep], off_n[keep]
target = (sites[:, None] + offsets[None]) % M
partner = index[target[..., 0], target[..., 1], target[..., 2]]
first, which = np.nonzero(partner > np.arange(N)[:, None])
second = partner[first, which]
order = np.argsort(first * N + second)
first, second, which = first[order], second[order], which[order]
codes = first * N + second
assert len(np.unique(codes)) == len(codes)
pair_n = off_n[which]


def pair_orbits(rotations):
    """Join pairs linked by the rotations and the primitive translations."""
    operations = [(R, np.zeros(3, dtype=int)) for R in rotations]
    operations += [(UNIT, np.array(t)) for t in
                   ((-1, 1, 1), (1, -1, 1), (1, 1, -1))]
    rows, cols = [], []
    for R, t in operations:
        moved = index[tuple(((sites @ R.T + t) % M).T)]
        assert (moved >= 0).all()
        a, b = moved[first], moved[second]
        new_codes = np.minimum(a, b) * N + np.maximum(a, b)
        position = np.searchsorted(codes, new_codes)
        assert np.array_equal(codes[position], new_codes)
        rows.append(np.arange(len(codes)))
        cols.append(position)
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    graph = coo_matrix((np.ones(len(rows)), (rows, cols)),
                       shape=(len(codes), len(codes)))
    return connected_components(graph, directed=False)


C4z = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
C3 = np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0]])
mirror_x = np.diag([-1, 1, 1])
n_orbits, orbit = pair_orbits([C4z, C3, -UNIT])
n_tetragonal, _ = pair_orbits([C4z, mirror_x, -UNIT])

# ---- The algorithm: triples filtered by parity, with their Z ----
table = {}
for d in itertools.product(range(5), repeat=3):
    n = sum(x * x for x in d)
    if not 0 < n <= N_MAX:
        continue
    m = sum(x > 0 for x in d)
    p1, p2, p3 = (x % 2 for x in d)
    if p1 == p2 == p3 and d[1] >= d[2]:
        table[("xx",) + d] = 2 ** m * (2 if d[1] != d[2] else 1)
    elif p1 == p2 != p3 and d[0] >= d[1]:
        table[("xy",) + d] = 2 ** (m + 1) * (2 if d[0] != d[1] else 1)


def norm2(label):
    return sum(x * x for x in label[1:])


# ---- Labels of the real pairs against the brute-force orbits ----
p, q = site_axis[first], site_axis[second]
same = p == q
q = np.where(same, (p + 1) % 3, q)
r = 3 - p - q
size = np.abs(offsets[which])
row = np.arange(len(codes))
u, v, w = size[row, p], size[row, q], size[row, r]
label_array = np.where(
    same[:, None],
    np.stack([u, np.maximum(v, w), np.minimum(v, w)], 1),
    np.stack([np.maximum(u, v), np.minimum(u, v), w], 1))
label_code = 1000 * same + label_array @ np.array([100, 10, 1])
found, sample, counts = np.unique(label_code, return_index=True,
                                  return_counts=True)
joint = np.unique(np.stack([orbit, label_code], 1), axis=0)
assert len(joint) == n_orbits == len(found) == len(table)
for s, count in zip(sample, counts):
    label = ("xx" if same[s] else "xy",) + tuple(int(x) for x in label_array[s])
    assert 2 * count == N * table[label]

# Parallel and perpendicular pairs never share a distance
assert set((pair_n[same] % 8).tolist()) == {0, 3, 4}
assert set((pair_n[~same] % 8).tolist()) == {1, 2, 5, 6}

# ---- Stabilizers counted in the infinite crystal ----
rotations48 = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        rotations48.append(np.diag(signs) @ UNIT[list(perm)])


def is_lattice_vector(t):
    return len(set((t % 2).tolist())) == 1


r1 = np.array([1, 0, 0])                   # a site with its axis along x
stabilizer, ordered_classes = {}, {}
for label, Z in table.items():
    r2 = r1 + np.array(label[1:])
    assert axis[tuple(r2 % M)] == (0 if label[0] == "xx" else 1)
    fixed, swapped = 0, 0
    for R in rotations48:
        t = r1 - R @ r1
        if is_lattice_vector(t) and np.array_equal(R @ r2 + t, r2):
            fixed += 1
        t = r2 - R @ r1
        if is_lattice_vector(t) and np.array_equal(R @ r2 + t, r1):
            swapped += 1
    stabilizer[label] = fixed + swapped
    ordered_classes[label] = 1 if swapped else 2
    assert Z * (fixed + swapped) == 32
    assert Z * fixed == 16 * ordered_classes[label]
    exchange_expected = label[0] == "xx" or label[1] == label[2]
    assert (swapped > 0) == exchange_expected

# ---- Burnside count of ordered classes, and shell sums ----
site_group = [R for R in rotations48 if is_lattice_vector(r1 - R @ r1)]
assert len(site_group) == 16
is_site = axis[tuple(((r1 + offsets) % M).T)] >= 0
for n in np.unique(off_n):
    D = offsets[is_site & (off_n == n)]
    fixed_total = sum(int((D @ R.T == D).all(1).sum()) for R in site_group)
    members = [c for c in table if norm2(c) == n]
    assert fixed_total == 16 * sum(ordered_classes[c] for c in members)
    r3 = int((off_n == n).sum())
    Z_sum = sum(table[c] for c in members)
    assert Z_sum == len(D)
    if members[0][0] == "xx":
        assert Z_sum == r3
    else:
        assert 3 * Z_sum == 2 * r3

# First shell that splits among perpendicular pairs
split_xy = min(n for n in range(1, N_MAX + 1) if
               sum(c[0] == "xy" and norm2(c) == n for c in table) > 1)
assert split_xy == 9

# ---- Worked example: two oxygen atoms in the periodic cell ----
a_nm, T = 0.33, 600.0
E_along, E_across = 0.10, -0.05            # eV, pairs at distance a
kT = k_B * T / e_charge
Z_along, Z_across = table[("xx", 2, 0, 0)], table[("xx", 0, 2, 0)]
blocked = table[("xy", 0, 0, 1)] + table[("xy", 1, 1, 0)]
w_along, w_across = np.exp(-E_along / kT), np.exp(-E_across / kT)
free = N - 1 - blocked - Z_along - Z_across
partition = free + Z_along * w_along + Z_across * w_across
f_along = Z_along * w_along / partition
f_across = Z_across * w_across / partition

# Explicit sum over every pair; the class is read from the midpoint
i_all, j_all = np.triu_indices(N, 1)
sep = (sites[j_all] - sites[i_all] + CELLS) % M - CELLS
n_all = (sep ** 2).sum(1)
middle = (sites[i_all] + sep // 2) % M
host_between = axis[tuple(middle.T)] < 0
is_along = (n_all == 4) & host_between
is_across = (n_all == 4) & ~host_between
weight = np.ones(len(n_all))
weight[n_all <= 2] = 0.0
weight[is_along] = w_along
weight[is_across] = w_across
assert abs(weight[is_along].sum() / weight.sum() - f_along) < 1e-12
assert abs(weight[is_across].sum() / weight.sum() - f_across) < 1e-12

# Treating the pairs at distance a as one class with their mean energy
Z_a = Z_along + Z_across
E_mean = (Z_along * E_along + Z_across * E_across) / Z_a
w_mean = np.exp(-E_mean / kT)
f_merged = Z_a * w_mean / (free + Z_a * w_mean)
assert f_merged < f_along + f_across

# ---- Sizes of neglected effects ----
dE = 0.02                                  # eV, error of a pair energy
E3 = -0.05                                 # eV, trial energy of the n=3 shell
Z3 = table[("xx", 1, 1, 1)]
f_shell3 = Z_across * w_across / (partition + Z3 * (np.exp(-E3 / kT) - 1))
c_site = 2 / N
pair_sites = np.array([[1, 0, 0], [1, 2, 0]])
gap = (sites[:, None] - pair_sites[None] + CELLS) % M - CELLS
gap_n = (gap ** 2).sum(2)
third = int(((gap_n.min(1) > 2) & (gap_n.min(1) <= 4)).sum())
p_third = 1 - (1 - c_site) ** third
E_tet = 0.5                                # eV, tetrahedral minus octahedral
tet_ratio = 2 * np.exp(-E_tet / kT)        # six tetrahedral sites per atom
alpha = 7e-6                               # 1/K
stretch = alpha * (T - 300.0)
stress, delta_lambda = 100e6, 0.6          # Pa; strain anisotropy per O/host
omega = (a_nm * 1e-9) ** 3 / 2
E_stress = stress * omega * delta_lambda / e_charge

# ---- Output ----
print(f"Cell: {len(atoms)} host atoms, {N} octahedral sites")
print(f"Pairs with n <= {N_MAX}: {len(codes)}, distinct classes: {n_orbits}")
print(f"Ordered classes (two species): {sum(ordered_classes.values())}")
print(f"Classes under tetragonal strain: {n_tetragonal}")
print(f"First split perpendicular shell: n = {split_xy}")
print(f"Lattice parameter a = {a_nm:.3f} nm")
print("S = order of pair group; ord = number of ordered classes")
print(" n  dist/nm  axes  d/(a/2)   Z   S  ord  pairs/host")
for c in sorted(table, key=lambda c: (norm2(c), c)):
    if norm2(c) <= 12:
        dist = a_nm / 2 * np.sqrt(norm2(c))
        print(f"{norm2(c):2d}  {dist:.4f}   {c[0]}   {c[1]} {c[2]} {c[3]}"
              f"    {table[c]:3d}  {stabilizer[c]:2d}   {ordered_classes[c]}"
              f"   {3 * table[c] // 2:3d}")
print(f"T = {T:.0f} K, kT = {kT:.5f} eV")
print(f"Oxygen content = {100 * 2 / (len(atoms) + 2):.3f} at.%")
print(f"E along = {E_along:.2f} eV, E across = {E_across:.2f} eV")
print(f"Boltzmann factors: along {w_along:.4f}, across {w_across:.4f}")
print(f"Blocked partners: {blocked}, zero-energy partners: {free}")
print(f"Weighted partner sum = {partition:.3f}")
print(f"Population along = {100 * f_along:.4f} %")
print(f"Population across = {100 * f_across:.4f} %")
print(f"Both classes = {100 * (f_along + f_across):.4f} %")
print(f"Merged: mean energy {E_mean + 0.0:.3f} eV, {100 * f_merged:.4f} %")
print(f"Merged / separate = {f_merged / (f_along + f_across):.3f}")
print("Neglected effects (rough inputs):")
print(f"Pair energy error {dE:.2f} eV: weight factor {np.exp(dE / kT):.3f}")
print(f"n=3 shell at {E3:.2f} eV: across becomes {100 * f_shell3:.4f} %")
print(f"Third O: {third} sites nearby, chance {100 * p_third:.1f} %")
print(f"Tetrahedral gap {E_tet:.1f} eV: occupation ratio {tet_ratio:.2e}")
print(f"Expansion {alpha:.0e} /K from 300 K: {100 * stretch:.2f} %")
print(f"Stress {stress / 1e6:.0f} MPa, anisotropy {delta_lambda:.1f}:"
      f" {E_stress:.4f} eV = {E_stress / kT:.3f} kT")
print("ALL CHECKS PASSED")
```

Printed output:

```
Cell: 250 host atoms, 750 octahedral sites
Pairs with n <= 24: 138000, distinct classes: 32
Ordered classes (two species): 38
Classes under tetragonal strain: 79
First split perpendicular shell: n = 9
Lattice parameter a = 0.330 nm
S = order of pair group; ord = number of ordered classes
 n  dist/nm  axes  d/(a/2)   Z   S  ord  pairs/host
 1  0.1650   xy   0 0 1      4   8   1     6
 2  0.2333   xy   1 1 0      8   4   1    12
 3  0.2858   xx   1 1 1      8   4   1    12
 4  0.3300   xx   0 2 0      4   8   1     6
 4  0.3300   xx   2 0 0      2  16   1     3
 5  0.3690   xy   2 0 1     16   2   2    24
 6  0.4042   xy   1 1 2     16   2   1    24
 8  0.4667   xx   0 2 2      4   8   1     6
 8  0.4667   xx   2 2 0      8   4   1    12
 9  0.4950   xy   0 0 3      4   8   1     6
 9  0.4950   xy   2 2 1     16   2   1    24
10  0.5218   xy   3 1 0     16   2   2    24
11  0.5472   xx   1 3 1     16   2   1    24
11  0.5472   xx   3 1 1      8   4   1    12
12  0.5716   xx   2 2 2      8   4   1    12
T = 600 K, kT = 0.05170 eV
Oxygen content = 0.794 at.%
E along = 0.10 eV, E across = -0.05 eV
Boltzmann factors: along 0.1446, across 2.6302
Blocked partners: 12, zero-energy partners: 731
Weighted partner sum = 741.810
Population along = 0.0390 %
Population across = 1.4182 %
Both classes = 1.4572 %
Merged: mean energy 0.000 eV, 0.8141 %
Merged / separate = 0.559
Neglected effects (rough inputs):
Pair energy error 0.02 eV: weight factor 1.472
n=3 shell at -0.05 eV: across becomes 1.3937 %
Third O: 22 sites nearby, chance 5.7 %
Tetrahedral gap 0.5 eV: occupation ratio 1.26e-04
Expansion 7e-06 /K from 300 K: 0.21 %
Stress 100 MPa, anisotropy 0.6: 0.0067 eV = 0.130 kT
ALL CHECKS PASSED
```
